\section*{Lifshitz Free Energy of Silicon across Silica by a Controlled Matsubara Sum}

\section{Four ways to get the wrong number}

Two oxidized silicon wafers are bonded, leaving 3 nm of silica between them at 300 K. Take the Lifshitz sum over thermal frequencies, give every term weight one, stop after the term $n=50$, cut each wavevector integral where its exponential has fallen to $e^{-5}$ of its value at zero wavevector, and call the answer the strength of the bond. The first choice adds 0.8\% to the magnitude. The second loses 9\% and the third 3.6\%. The last misses the bond energy of a fully linked siloxane interface by about four orders of magnitude. The three numerical faults together leave a magnitude about 12\% too low, which nothing in the total itself reveals.

The quantity that the sum does give is the free energy per area $F(d)$ of two half-spaces across a layer of thickness $d$, measured from $d\to\infty$, with bulk free energies linear in $d$ subtracted. Negative $F$ means attraction. Thus $-F$ is the reversible work of thickening the oxide to infinity with silica from a reservoir. Debonding instead opens a gap and breaks chemical bonds.

The media are local, isotropic, non-magnetic and sharply bounded. Subscript $s$ denotes silicon and $m$ silica. With $E=\hbar\xi$, their permittivities at imaginary frequency $i\xi$ are modelled by
\begin{align}
\varepsilon_s&=1+\frac{10.7}{1+(E/4.34\,\mathrm{eV})^2},\\
\varepsilon_m&=1+\frac{1.10}{1+(E/13.4\,\mathrm{eV})^2}+\frac{1.80}{1+(E/0.10\,\mathrm{eV})^2}.
\end{align}
These are rough typical parameters: electronic resonances in both materials and one lattice resonance in silica. The static values are 11.7 and 3.9.

\section{What must be summed}

At in-plane wavevector $k$, every field component varies across the stack as $e^{\pm\kappa_j z}$, with
\begin{equation}
\kappa_j^2=k^2+\varepsilon_j\xi^2/c^2 .
\end{equation}
Let $\psi$ be the tangential magnetic field for TM waves and the tangential electric field for TE waves. At a face, $\psi$ is continuous, and so is $\psi'/\varepsilon$ (TM) or $\psi'$ (TE). Define $g_j=\kappa_j/\varepsilon_j$ for TM, $g_j=\kappa_j$ for TE, and $a=e^{-\kappa_m d}$. The decaying wall fields are $Ae^{\kappa_s z}$ and $He^{-\kappa_s(z-d)}$; the layer field is $Be^{\kappa_m(z-d)}+Ce^{-\kappa_m z}$. Matching at $z=0$ and $z=d$ gives
\begin{align}
A&=Ba+C, & g_sA&=g_m(Ba-C),\\
H&=B+Ca, & -g_sH&=g_m(B-Ca).
\end{align}
Eliminate $A$ and $H$:
\begin{equation}
C=r\,aB,\qquad B=r\,aC,\qquad r=\frac{g_m-g_s}{g_m+g_s}.
\end{equation}
A non-zero field requires $1-r^2a^2=0$. The mode function, normalized to one at infinite $d$, is therefore
\begin{equation}
D_p=1-r_p^2e^{-2\kappa_md},
\end{equation}
with
\begin{equation}
r_{\rm TM}=\frac{\varepsilon_s\kappa_m-\varepsilon_m\kappa_s}{\varepsilon_s\kappa_m+\varepsilon_m\kappa_s},\qquad
r_{\rm TE}=\frac{\kappa_m-\kappa_s}{\kappa_m+\kappa_s}.
\end{equation}

\section{Why the static term has half weight}

A mode of frequency $\omega$ has levels $\hbar\omega(v+\tfrac12)$. Summing the geometric series for its partition function gives the free energy $\phi(\omega)=k_BT\ln[2\sinh(\hbar\omega/2k_BT)]$. Use $\sinh y=y\prod_{n\ge1}(1+y^2/\pi^2n^2)$ with $y=\hbar\omega/2k_BT$. Since $y/\pi n=\omega/\xi_n$ for $\xi_n=2\pi nk_BT/\hbar$, two modes differ by
\begin{align}
\frac{\phi(\omega_a)-\phi(\omega_b)}{k_BT}
&=\ln\frac{\omega_a}{\omega_b}+\sum_{n\ge1}\ln\frac{\xi_n^2+\omega_a^2}{\xi_n^2+\omega_b^2}\nonumber\\
&=\sum_{n\ge0}{}'\ln\frac{\xi_n^2+\omega_a^2}{\xi_n^2+\omega_b^2}.
\end{align}
The prime means half weight at $n=0$: the lone factor $y$ supplies $\ln(\omega_a/\omega_b)$, which is half of $\ln(\omega_a^2/\omega_b^2)$.

First neglect retardation, so that $\kappa_s=\kappa_m=k$. Then $r_{\rm TE}=0$ and $r_{\rm TM}=\Delta=(\varepsilon_s-\varepsilon_m)/(\varepsilon_s+\varepsilon_m)$. The mode condition factors into
\begin{equation}
(\varepsilon_s+\varepsilon_m)\pm(\varepsilon_s-\varepsilon_m)e^{-kd}=0 .
\end{equation}
For the lossless oscillators above, clearing denominators turns each factor into a cubic in $\omega^2$. Its leading coefficient does not depend on $d$, because both permittivities tend to one at high frequency. Hence $D_{\rm TM}(i\xi)$ is the product of $(\xi^2+\omega_j^2(d))/(\xi^2+\omega_j^2(\infty))$ over the modes, and their free energy is $k_BT\sum'\ln D_{\rm TM}(i\xi_n)$.

This permits a test without imaginary frequencies. Solving the cubics and adding $\phi$ over real modes and wavevectors gives $-0.310666$ mJ/m$^2$ for the example. The half-weighted Matsubara sum gives the same six decimals; full static weight gives $-0.313033$ mJ/m$^2$.

With retardation, place the system in a large lossless box so that its modes are discrete. Let $G(\omega,d)$ vanish at those modes, and compare $d$ with a reference thickness through $R=G(\omega,d)/G(\omega,d_{\rm ref})$. For equal numbers of modes, the argument principle and an integration by parts give
\begin{equation}
\sum_j\left[\phi(\omega_j)-\phi(\omega_j^{\rm ref})\right]
=-\frac1{2\pi i}\oint\phi'(\omega)\ln R\,d\omega ,
\end{equation}
counterclockwise around the right half-plane. On the imaginary axis, once the box is large, $\ln R$ is a bulk term proportional to $d-d_{\rm ref}$ plus $\ln D(d)-\ln D(d_{\rm ref})$. The bulk term, taken together with its part on the distant arc, is linear in thickness and is subtracted by the reservoir convention. The interface part has no arc contribution, since $r^2=O(\omega^{-4})$.

The derivative $\phi'=(\hbar/2)\coth(\hbar\omega/2k_BT)$ has poles of residue $k_BT$ at $i\xi_n$ for all integers $n$. The contour runs down the axis and passes each pole on its right, a clockwise half-turn worth $-\pi i$ times the residue. The principal-value remainder vanishes because $\phi'$ is odd and $\ln D$ is even there. What remains is $(k_BT/2)\sum_{n=-\infty}^{\infty}\ln D(i\xi_n)=k_BT\sum'_{n\ge0}\ln D(i\xi_n)$: positive $n$ occur twice and zero once. Letting $d_{\rm ref}\to\infty$ and summing over $d^2k/(2\pi)^2=k\,dk/2\pi$ yields
\begin{equation}
F=\frac{k_BT}{2\pi}\sum_{n\ge0}{}'\int_0^\infty k\,dk
\sum_p\ln\!\left(1-r_p^2e^{-2\kappa_md}\right).
\end{equation}

\section{A variable that follows the decay}

A fixed cutoff in $k$ ignores that the exponential contains $\kappa_m$, which changes with $n$, and $d$. Choose $x=2\kappa_md$. At fixed $n$, $k\,dk=\kappa_m\,d\kappa_m=x\,dx/4d^2$, so
\begin{equation}
F=\frac{k_BT}{8\pi d^2}\sum_{n\ge0}{}'\int_{x_n}^{\infty}x\,dx
\sum_p\ln(1-r_p^2e^{-x}),
\end{equation}
where $x_n=2d\sqrt{\varepsilon_m}\,\xi_n/c$.

At $n=0$ the two $\kappa$ coincide, leaving TM alone. Expanding the logarithm and using $\int_0^\infty xe^{-lx}dx=1/l^2$ gives
\begin{equation}
F_0=-\frac{k_BT}{16\pi d^2}\sum_{l\ge1}\frac{\Delta_0^{2l}}{l^3}
=-\frac{k_BT}{16\pi d^2}\,\mathrm{Li}_3(\Delta_0^2).
\end{equation}
With $\Delta_0=(11.7-3.9)/(11.7+3.9)=0.5$, this is $-0.00237$ mJ/m$^2$, or 0.81\% of $F$. Doubling it is the first fault in the opening.

For small $x_n$, the reflection coefficients vary quickly near the lower limit, over a width comparable with $x_n$. Setting $x=x_n+Xs^3$, $dx=3Xs^2ds$, and using Gauss--Legendre nodes on $0<s<1$ places more points there. The integral then stops at $x=x_n+X$, where the exponential is $e^{-X}$ times its value at $k=0$; the dimensionless number $X$ is the wavevector cutoff.

\section{Stopping rules with bounds}

A small last term does not bound the terms after it. A bound follows from the contrast. Suppose $\varepsilon_s>\varepsilon_m$ and write $u=\kappa_s/\kappa_m$. From the definition of $\kappa_j$, $1\le u\le\sqrt{\varepsilon_s/\varepsilon_m}$. Then
\begin{equation}
r_{\rm TM}=\frac{1-\beta}{1+\beta},\qquad
\frac{\varepsilon_m}{\varepsilon_s}\le\beta=\frac{\varepsilon_m}{\varepsilon_s}u\le\sqrt{\frac{\varepsilon_m}{\varepsilon_s}}<1,
\end{equation}
so $0<r_{\rm TM}\le\Delta_n$. Also $|r_{\rm TE}|=(u-1)/(u+1)$ increases with $u$, and $u\le\varepsilon_s/\varepsilon_m$, so $|r_{\rm TE}|\le\Delta_n$. Exchanging the materials only reverses the signs of $r_p$; for the opposite contrast the bound holds with $|\Delta_n|$.

For the frequency tail, extend each integral down to $x=0$. Each polarization then contributes at most $\mathrm{Li}_3(\Delta_n^2)\le\zeta(3)\Delta_n^2$, because $\Delta_n^{2l}\le\Delta_n^2$. If $\Delta_n$ decreases beyond $N$, the sum is below the integral:
\begin{equation}
|\delta F_N|\le\frac{k_BT\,\zeta(3)}{4\pi d^2}\int_N^\infty\Delta_n^2\,dn .
\end{equation}
For the wavevector tail, $x\ge X$ and $-\ln(1-y)\le y/(1-y)$ with $y=r_p^2e^{-x}\le e^{-X}$. Since $\int_X^\infty xe^{-x}dx=(X+1)e^{-X}$,
\begin{equation}
|\delta F_X|\le\frac{k_BT}{4\pi d^2}\frac{(X+1)e^{-X}}{1-e^{-X}}
\sum_{n\le N}{}'\Delta_n^2 .
\end{equation}

The following losses are relative to a reference with $N=4000$, $X=50$ and 120 nodes. Only the named cutoff is reduced in the frequency test; in the wavevector test $N$ and the node count stay at their reference values.

\begin{center}
\begin{tabular}{lll}
cutoff & loss & bound\\
$N=50$ (8.1 eV) & $9.1\times10^{-2}$ & $2.7\times10^{-1}$\\
$N=200$ (32.5 eV) & $1.5\times10^{-4}$ & $7.7\times10^{-4}$\\
$N=600$ (97.5 eV) & $8.9\times10^{-8}$ & $3.0\times10^{-6}$\\
$X=5$ & $3.6\times10^{-2}$ & $8.3\times10^{-2}$\\
$X=15$ & $4.3\times10^{-6}$ & $1.0\times10^{-5}$
\end{tabular}
\end{center}

The static term is small, but the sum reaches half its value only at $n=18$, or 2.9 eV. Electronic response therefore matters even at room temperature. The cutoff should be set as an energy: at fixed energy, $N$ grows as $1/T$.

The frequency losses in the table belong to this permittivity model, in which the two materials have nearly equal strengths at high frequency. Shifting their electronic resonances by 10\% in opposite directions raises the loss at $N=200$ to between $9\times10^{-4}$ and $2.3\times10^{-3}$. Real silica has more valence electrons per volume than silicon (about $3.5\times10^{29}$ against $2.0\times10^{29}$ m$^{-3}$), so the contrast is expected to change sign at a few tens of eV. Core electrons, which favour silicon, can reverse it again at higher energy. With measured spectra, the cutoff must be tested again, and the frequency bound applies only beyond the point where $|\Delta_n|$ decreases steadily.

Node count is a separate error. With $X=30$ and $N=4000$, 8 nodes leave a relative error of $6\times10^{-3}$, while 16 leave $2\times10^{-7}$. The production choice is $N=600$, $X=30$ and 60 nodes. Scaling the $X=15$ bound by $31e^{-30}/(16e^{-15})$ puts the wavevector error below $10^{-11}$ of $|F|$.

\section{Thickness, pressure and two limits}

The result at 3 nm is $F=-0.292$ mJ/m$^2$. Defining an effective Hamaker coefficient by $F=-A/(12\pi d^2)$ gives
\begin{equation}
A=12\pi(3\times10^{-9}\,\mathrm m)^2(2.9155\times10^{-4}\,\mathrm{J/m^2})
=9.89\times10^{-20}\,\mathrm J .
\end{equation}
Without retardation $A$ would be constant, since $F$ would equal $-(k_BT/8\pi d^2)\sum'\mathrm{Li}_3(\Delta_n^2)$. At fixed temperature and permittivities, the ratio of full to non-retarded energy is 0.94 at 3 nm, 0.76 at 10 nm, 0.46 at 30 nm and 0.17 at 100 nm. As $d\to\infty$ at fixed $T>0$, $x_n$ grows for every $n\ge1$ and those terms vanish exponentially. Only $F_0$ survives, so the ratio tends to $0.002366/0.310666=0.0076$. In that limit the static weight fixes the whole answer. The value 0.0076 holds for silicon without free carriers. In a real wafer, carriers screen the static field when $d$ is much larger than their Debye length, about 130 nm at $10^{15}$ cm$^{-3}$ and 300 K. The static $r_{\rm TM}$ then tends to one, and $F_0$ is larger by a factor approaching $\zeta(3)/\mathrm{Li}_3(0.25)=4.65$. The approach is gradual: with linear Debye screening in the walls the factor is about 2.1 when $d$ equals the Debye length and 4.1 at ten times it. Even without carriers, the static term is about 60\% of $F$ at 1 $\mu$m and nearly all of it beyond a few micrometres. At these thicknesses such a wafer is already strongly screened, which raises the static share at 1 $\mu$m to about 85\%.

The opposite order of limits, $T\to0$ at fixed $d$, turns the sum into $(\hbar/2\pi k_BT)\int_0^\infty d\xi$. For ideal metals across vacuum, $r_p^2=1$. At fixed $\kappa$, $\xi$ runs from 0 to $c\kappa$, hence
\begin{align}
F&=\frac{\hbar c}{2\pi^2}\int_0^\infty\kappa^2\ln(1-e^{-2\kappa d})\,d\kappa\nonumber\\
&=\frac{\hbar c}{16\pi^2d^3}\int_0^\infty x^2\ln(1-e^{-x})\,dx
=-\frac{\pi^2\hbar c}{720d^3}.
\end{align}
The last integral is $-2\zeta(4)=-\pi^4/45$. A run at $d=1\ \mu$m and 30 K with wall permittivity $10^{14}$ gives 1.00003 times this value. The excess is the thermal correction for ideal metals, whose leading term is $45\zeta(3)\tau^3/\pi^3\approx3\times10^{-5}$ with $\tau=2k_BTd/\hbar c=0.026$. The static TE term, which a finite-permittivity wall lacks, was restored by adding $-k_BT\zeta(3)/16\pi d^2$.

Differentiating the logarithm at fixed $k$ produces $2\kappa_m r_p^2e^{-x}/(1-r_p^2e^{-x})$. With $P=-\partial F/\partial d$ and $\kappa_m=x/2d$,
\begin{equation}
P=-\frac{k_BT}{8\pi d^3}\sum_{n\ge0}{}'\int_{x_n}^{\infty}x^2dx
\sum_p\frac{r_p^2e^{-x}}{1-r_p^2e^{-x}} .
\end{equation}
The example gives $P=-0.203$ MPa, drawing the walls together. A pure $d^{-2}$ energy would give $2F/d=-0.194$ MPa; retardation makes the local decay steeper. This pressure is conjugate to thickness with silica exchanged. Squeezing a fixed mass of solid oxide also changes its permittivity, so $P$ is not its complete elastic stress.

\section{What the number means for a bonded wafer}

Three nanometres is a reasonable rough thickness for two joined native oxides; deliberately grown bonding oxides can be much thicker. At this thickness a sharp interface is a doubtful assumption. As a rough gauge of its effect, moving the total thickness by 0.3 nm changes $|F|$ by $+24.5\%$ when thinner and $-18.1\%$ when thicker. Shifting the electronic resonance energies of the two materials independently by up to $10\%$ either way, with strengths fixed, changes it by $-13.5\%$ to $+16.7\%$. Halving the lattice resonance energy adds 0.7\%. Silicon doped to $10^{19}$ cm$^{-3}$, with a rough carrier mass of 0.26 electron masses, adds 3.7\% in an upper estimate that sets static $r_{\rm TM}=1$ and neglects carrier damping. Operation at 400 K changes $|F|$ by $-0.09\%$ if the permittivities are held fixed; their real temperature dependence is omitted. Two digits of $F$ are thus already generous, although the quadrature supplies many more.

Opening a gap is a different calculation. Two silica half-spaces across 0.3 nm of vacuum have $F=-19$ mJ/m$^2$ in the same theory. This omits the silicon behind the oxide, water and hydrogen bonds, and at such a gap a continuum permittivity is only indicative. For siloxane links, take a rough 4.6 per nm$^2$ and 4.5 eV each:
\begin{equation}
(4.6\times10^{18}\,\mathrm{m^{-2}})(4.5\,\mathrm{eV})
=3.3\,\mathrm{J/m^2}.
\end{equation}
This is a bond-energy scale, not a predicted fracture energy, and it assumes that every site is linked and broken once. It is about $1.1\times10^4$ times $|F|$. The Lifshitz energy across the oxide is therefore a small, long-ranged contribution to the energy of the finished stack; it should not be used as the bond strength in a debonding or thermal-stress criterion. Further convergence data are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
oxide thickness 3.0 nm, temperature 300 K
Si: strength 10.7, resonance 4.34 eV
SiO2 electronic: strength 1.1, resonance 13.4 eV
SiO2 lattice: strength 1.8, resonance 0.1 eV
static permittivity Si 11.70, SiO2 3.90
first Matsubara energy 0.1624 eV
contrast Delta at n=0: 0.5000, n=1: 0.6366
production run: N=600, X=30, 60 nodes
free energy F -0.29155 mJ/m2
reference F (N=4000, X=50, 120 nodes) -0.29155 mJ/m2
pressure P -0.2026 MPa
static term, half weight -0.002366 mJ/m2
static share of F 0.812 %
TE share of F 0.5406 %
half of F reached at n=18, energy 2.92 eV
non-retarded F, Matsubara -0.310666 mJ/m2
non-retarded F, mode sum -0.310666 mJ/m2
non-retarded F, full n=0 weight -0.313033 mJ/m2
largest field-matching error 3.3e-16
ideal-metal ratio to Casimir energy 1.000030
frequency cut: N, energy eV, relative loss, bound
  50  8.1  9.06e-02  2.73e-01
  100  16.2  6.98e-03  2.48e-02
  200  32.5  1.50e-04  7.73e-04
  400  65.0  1.54e-06  1.94e-05
  600  97.5  8.88e-08  2.97e-06
wavevector cut: X, X/(2d) 1/nm, relative loss, bound
  5  0.83  3.61e-02  8.31e-02
  10  1.67  4.41e-04  1.02e-03
  15  2.50  4.30e-06  9.99e-06
quadrature at X=30: nodes, relative error
  8  5.9e-03
  16  2.2e-07
  32  4.1e-11
d nm, F mJ/m2, Hamaker -12 pi d^2 F in zJ, F/F_nonretarded
  3  -2.9155e-01  98.92  0.9385
  10  -2.1296e-02  80.28  0.7617
  30  -1.4328e-03  48.61  0.4612
  100  -4.7816e-05  18.03  0.1710
doping 1e+19 cm-3, mass 0.26 m_e
carrier plasma energy 0.230 eV
change of |F|, doping, upper estimate +3.69 %
change, electronic resonances +-10 %: -13.5 to +16.7 %
change, lattice resonance halved +0.74 %
change, oxide 0.3 nm thinner +24.5 %
change, oxide 0.3 nm thicker -18.1 %
change, 400 K, same permittivities -0.087 %
SiO2/vacuum/SiO2, gap 0.3 nm: F -19.2 mJ/m2
siloxane: 4.6 per nm2, 4.5 eV each
siloxane bond energy per area 3317 mJ/m2
siloxane energy / |F| 11375
\end{verbatim}
